# Efficiency of a Straight Copper Cooling Fin: test program

```python
"""Efficiency of a straight copper cooling fin.

Result under test: eta = tanh(m L)/(m L), m^2 = 2 h/(k t), where
L = length from root to tip, t = thickness, k = conductivity,
h = convection coefficient on both broad faces; the tip is insulated.
eta = actual heat / heat with the entire cooled surface at root temperature.
Finite-volume heat balances provide the independent side of the tests.
All calculations use SI units; temperatures in the solvers are excesses
over the (inlet) air divided by the root excess.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.sparse import bmat, diags, eye, kron
from scipy.sparse.linalg import spsolve

k, h = 400.0, 100.0
L, t, w = 10e-3, 0.5e-3, 40e-3
root_C, air_C = 65.0, 25.0
theta_b = root_C - air_C
gap, speed, rho_air, cp_air = 1e-3, 5.0, 1.1, 1000.0


def efficiency(length, h_value=h, k_value=k, faces=2.0):
    z = length * np.sqrt(faces * h_value / (k_value * t))
    return np.tanh(z) / z


def chain(n):
    """Difference matrix of n cells in a row with insulated ends."""
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    return diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])


def fin_2d(length, face_h, tip_h=0.0, nx=400, ny=6):
    """Half-thickness heat equation; returns cell centres, field, heat/width."""
    dx, dy = length / nx, t / 2 / ny
    x = (np.arange(nx) + 0.5) * dx
    hf = face_h(x)
    matrix = (kron(chain(nx) * (k * dy / dx), eye(ny))
              + kron(eye(nx), chain(ny) * (k * dx / dy)))
    loss = np.zeros((nx, ny))
    source = np.zeros((nx, ny))
    source[0, :] = 2 * k * dy / dx
    loss[0, :] += source[0, :]
    loss[-1, :] += dy * tip_h / (1 + tip_h * dx / (2 * k))
    loss[:, -1] += dx * hf / (1 + hf * dy / (2 * k))
    field = spsolve((matrix + diags(loss.ravel())).tocsc(), source.ravel())
    field = field.reshape(nx, ny)
    heat = 2 * np.sum(source[0] * (1 - field[0]))
    return x, field, heat


def fin_with_air(capacity_rate, nx=40, nz=80):
    """Plate conduction in both directions, coupled to air mixed over height."""
    dx, dz = L / nx, w / nz
    g = 2 * h * dx * dz
    root = np.zeros((nx, nz))
    root[0, :] = 2 * k * t * dz / dx
    plate = (kron(chain(nx) * (k * t * dz / dx), eye(nz))
             + kron(eye(nx), chain(nz) * (k * t * dx / dz))
             + diags(root.ravel() + g))
    previous = diags([np.ones(nz - 1)], [-1], shape=(nz, nz))
    mean_air = 0.5 * (eye(nz) + previous)
    to_air = -g * kron(np.ones((nx, 1)), mean_air)
    from_plate = -g * kron(np.ones((1, nx)), eye(nz))
    air = capacity_rate * (eye(nz) - previous) + nx * g * mean_air
    system = bmat([[plate, to_air], [from_plate, air]]).tocsc()
    solution = spsolve(system, np.concatenate([root.ravel(), np.zeros(nz)]))
    return capacity_rate * solution[-1]


def uniform(x):
    return np.full_like(x, h)


m = np.sqrt(2 * h / (k * t))
mL = m * L
eta = efficiency(L)

# Efficiency from the two-dimensional heat equation, short to long fins.
for length in (L, 4 * L, 8 * L):
    _, _, heat_width = fin_2d(length, uniform)
    assert abs(heat_width / (2 * h * length) - efficiency(length)) < 5e-5

x, field, heat_width = fin_2d(L, uniform)
eta_2d = heat_width / (2 * h * L)
profile = np.cosh(m * (L - x)) / np.cosh(mL)
assert np.max(np.abs(field[:, 0] - profile)) < 5e-5
assert round(100 * eta_2d) == 97 and round(100 * eta) == 97

# Centre-to-face drop at mid-length; 2 % allows for six cells across.
ny = field.shape[1]
row = field[len(x) // 2]
centre = row[0] + (row[0] - row[1]) / 8
surface = row[-1] / (1 + h * (t / 2 / ny) / (2 * k))
drop_2d = centre - surface
drop_formula = h * row.mean() * t / (4 * k)
assert abs(drop_2d / drop_formula - 1) < 0.02

# Small-argument expansion, with coefficients obtained symbolically.
z = sp.symbols("z")
expansion = sp.series(sp.tanh(z) / z, z, 0, 6).removeO()
assert sp.expand(expansion - (1 - z**2 / 3 + 2 * z**4 / 15)) == 0
eta_series = 1 - mL**2 / 3 + 2 * mL**4 / 15
assert abs(eta_series - eta_2d) < 1e-4

# Convection from the tip as well as from the two faces.
beta = h / (m * k)
heat_tip = k * t * m * (np.tanh(mL) + beta) / (1 + beta * np.tanh(mL))
eta_tip = heat_tip / (h * (2 * L + t))
_, _, heat_tip_2d = fin_2d(L, uniform, tip_h=h)
eta_tip_2d = heat_tip_2d / (h * (2 * L + t))
eta_corrected = efficiency(L + t / 2)
assert abs(eta_tip - eta_tip_2d) < 5e-5
assert abs(eta_corrected - eta_tip_2d) < 1e-4

# Same mean convection, distributed unevenly between root and tip.
_, _, q_tip_heavy = fin_2d(L, lambda s: h * (0.5 + s / L))
_, _, q_root_heavy = fin_2d(L, lambda s: h * (1.5 - s / L))
eta_tip_heavy = q_tip_heavy / (2 * h * L)
eta_root_heavy = q_root_heavy / (2 * h * L)
assert eta_tip_heavy < eta_2d < eta_root_heavy

# Warming of the air as it passes along the width of the fin.
area = 2 * L * w
capacity = rho_air * cp_air * speed * gap * L
ntu = eta * h * area / capacity
heat_air = capacity * theta_b * (1 - np.exp(-ntu))
heat_air_numeric = theta_b * fin_with_air(capacity)
assert abs(heat_air / heat_air_numeric - 1) < 5e-3

# Black surface seeing only surroundings at air temperature: upper bound.
Tb = constants.convert_temperature(root_C, "Celsius", "Kelvin")
Ta = constants.convert_temperature(air_C, "Celsius", "Kelvin")
h_rad = constants.sigma * (Tb**2 + Ta**2) * (Tb + Ta)

heat_ideal = h * area * theta_b
heat_fin = eta * heat_ideal
tip_excess = theta_b / np.cosh(mL)
k_low = 0.95 * k

print(f"Fin length: {L*1e3:.1f} mm")
print(f"Fin thickness: {t*1e3:.2f} mm")
print(f"Fin width along flow: {w*1e3:.0f} mm")
print(f"Copper conductivity: {k:.0f} W/mK")
print(f"Convection coefficient: {h:.0f} W/m2K")
print(f"Root and inlet-air temperatures: {root_C:.0f}, {air_C:.0f} C")
print(f"Root excess temperature: {theta_b:.0f} K")
print(f"m squared: {m**2:.1f} 1/m2")
print(f"m: {m:.3f} 1/m")
print(f"mL squared: {mL**2:.4f} (no unit)")
print(f"mL: {mL:.5f} (no unit)")
print(f"tanh(mL): {np.tanh(mL):.5f} (no unit)")
print(f"Fin efficiency, formula: {100*eta:.3f} percent")
print(f"Fin efficiency, 2D solution: {100*eta_2d:.3f} percent")
print(f"Fin efficiency, three series terms: {100*eta_series:.3f} percent")
print(f"Wrong result counting one face in m: {100*efficiency(L, faces=1):.2f} percent")
print(f"Tip excess temperature: {tip_excess:.2f} K")
print(f"Tip temperature: {air_C+tip_excess:.2f} C")
print(f"Two-face cooled area: {area*1e4:.2f} cm2")
print(f"Heat of ideal isothermal fin: {heat_ideal:.3f} W")
print(f"Heat of fin, air at inlet temperature: {heat_fin:.3f} W")
print(f"Heat gain over bare root area: {heat_fin/(h*w*t*theta_b):.2f} times")
print(f"Biot number h(t/2)/k: {h*t/(2*k):.3e} (no unit)")
print(f"Mid-length centre-to-face drop, formula: {theta_b*drop_formula*1e3:.2f} mK")
print(f"Mid-length centre-to-face drop, 2D: {theta_b*drop_2d*1e3:.2f} mK")
print(f"Tip parameter beta: {beta:.5f} (no unit)")
print(f"Efficiency with tip convection, formula: {100*eta_tip:.3f} percent")
print(f"Efficiency with tip convection, 2D: {100*eta_tip_2d:.3f} percent")
print(f"Efficiency with corrected length: {100*eta_corrected:.3f} percent")
print(f"Heat increase from tip convection: {100*(heat_tip/(2*h*L*eta)-1):.2f} percent")
print(f"Efficiency with side-edge loss: {100*efficiency(L, h*(1+t/w)):.2f} percent")
print(f"Efficiency, h from 50 at root to 150 W/m2K at tip: {100*eta_tip_heavy:.2f} percent")
print(f"Efficiency, h from 150 at root to 50 W/m2K at tip: {100*eta_root_heavy:.2f} percent")
print(f"Upper-bound radiation coefficient: {h_rad:.2f} W/m2K")
print(f"Efficiency with that radiation added: {100*efficiency(L, h+h_rad):.2f} percent")
print(f"Efficiency at k = {k_low:.0f} W/mK: {100*efficiency(L, k_value=k_low):.2f} percent")
for h_case in (50.0, 200.0):
    print(f"Efficiency at h = {h_case:.0f} W/m2K: {100*efficiency(L, h_case):.2f} percent")
print(f"Channel gap: {gap*1e3:.1f} mm")
print(f"Air speed: {speed:.1f} m/s")
print(f"Air density: {rho_air:.1f} kg/m3")
print(f"Air specific heat: {cp_air:.0f} J/kgK")
print(f"Air heat-capacity rate per channel: {capacity:.4f} W/K")
print(f"Exponent eta h A/C: {ntu:.3f} (no unit)")
print(f"Heat with air warming, formula: {heat_air:.3f} W")
print(f"Heat with air warming, plate model: {heat_air_numeric:.3f} W")
print(f"Outlet air temperature rise: {heat_air/capacity:.1f} K")
print(f"Heat ratio, warming air to fixed air: {heat_air/heat_fin:.3f} (no unit)")
print("all tests passed")
```

Printed output:

```
Fin length: 10.0 mm
Fin thickness: 0.50 mm
Fin width along flow: 40 mm
Copper conductivity: 400 W/mK
Convection coefficient: 100 W/m2K
Root and inlet-air temperatures: 65, 25 C
Root excess temperature: 40 K
m squared: 1000.0 1/m2
m: 31.623 1/m
mL squared: 0.1000 (no unit)
mL: 0.31623 (no unit)
tanh(mL): 0.30609 (no unit)
Fin efficiency, formula: 96.795 percent
Fin efficiency, 2D solution: 96.793 percent
Fin efficiency, three series terms: 96.800 percent
Wrong result counting one face in m: 98.37 percent
Tip excess temperature: 38.08 K
Tip temperature: 63.08 C
Two-face cooled area: 8.00 cm2
Heat of ideal isothermal fin: 3.200 W
Heat of fin, air at inlet temperature: 3.097 W
Heat gain over bare root area: 38.72 times
Biot number h(t/2)/k: 6.250e-05 (no unit)
Mid-length centre-to-face drop, formula: 1.20 mK
Mid-length centre-to-face drop, 2D: 1.21 mK
Tip parameter beta: 0.00791 (no unit)
Efficiency with tip convection, formula: 96.639 percent
Efficiency with tip convection, 2D: 96.637 percent
Efficiency with corrected length: 96.639 percent
Heat increase from tip convection: 2.34 percent
Efficiency with side-edge loss: 96.76 percent
Efficiency, h from 50 at root to 150 W/m2K at tip: 95.94 percent
Efficiency, h from 150 at root to 50 W/m2K at tip: 97.49 percent
Upper-bound radiation coefficient: 7.33 W/m2K
Efficiency with that radiation added: 96.57 percent
Efficiency at k = 380 W/mK: 96.63 percent
Efficiency at h = 50 W/m2K: 98.37 percent
Efficiency at h = 200 W/m2K: 93.83 percent
Channel gap: 1.0 mm
Air speed: 5.0 m/s
Air density: 1.1 kg/m3
Air specific heat: 1000 J/kgK
Air heat-capacity rate per channel: 0.0550 W/K
Exponent eta h A/C: 1.408 (no unit)
Heat with air warming, formula: 1.662 W
Heat with air warming, plate model: 1.661 W
Outlet air temperature rise: 30.2 K
Heat ratio, warming air to fixed air: 0.536 (no unit)
all tests passed
```
